\section*{Trapping artefact in photoconductance lifetime: a two-box model}

\textbf{Premises.} Model an $n$-type Czochralski silicon wafer with one assumed oxygen-related hole-trap level.
\begin{itemize}
\item Generation $G$ is uniform and steady. Dark free and trapped hole densities are set to zero.
\item Free holes, density $\Delta p$, recombine at rate $\Delta p/\tau_r$ with constant $\tau_r$.
\item Traps exchange holes with the valence band alone. A free hole is captured after a mean time $\tau_t$ when all traps are empty; a trapped hole is released after a mean time $\tau_g$.
\item Mobilities $\mu_n,\mu_p$ are constant.
\end{itemize}

\textbf{Two boxes.} Let $p_t$ be the trapped hole density. While nearly all traps are empty, the steady state obeys
\begin{equation}
\begin{pmatrix} 1/\tau_r+1/\tau_t & -1/\tau_g\\ -1/\tau_t & 1/\tau_g\end{pmatrix}
\begin{pmatrix}\Delta p\\ p_t\end{pmatrix}=\begin{pmatrix}G\\0\end{pmatrix}.
\end{equation}
The determinant is $1/(\tau_r\tau_g)$, so
\begin{equation}
\Delta p=G\tau_r,\qquad p_t=G\tau_r\,\frac{\tau_g}{\tau_t}.
\end{equation}
The free hole density does not depend on the trap times.

\textbf{Readout.} Neutrality requires $\Delta n=\Delta p+p_t$. Trapped holes do not conduct, but their compensating electrons do. With elementary charge $q$, the photoconductivity is
\begin{equation}
\Delta\sigma=q\left[\mu_n(\Delta p+p_t)+\mu_p\Delta p\right].
\end{equation}
Define the apparent density as $\Delta\sigma/[q(\mu_n+\mu_p)]$:
\begin{equation}
\Delta p_{\rm app}=\Delta p+b\,p_t,\qquad b=\frac{\mu_n}{\mu_n+\mu_p}.
\end{equation}
Dividing by $G$ gives the apparent lifetime
\begin{equation}
\tau_{\rm app}^{(0)}=\tau_r\left(1+b\,\frac{\tau_g}{\tau_t}\right).
\end{equation}
Recombination is still $\Delta p/\tau_r=G$; the added term is stored charge.

\textbf{Numbers.} Assume $\tau_r=$ 0.1 ms, $\tau_t=$ 0.02 ms, $\tau_g=$ 1 ms, $\mu_n=$ 1200 and $\mu_p=$ 400 cm$^2$/(V\,s). Then $b=$ 0.750 and $\tau_{\rm app}^{(0)}=$ 3.85 ms, which is 38.5 times $\tau_r$.

\textbf{General statement.} For a finite trap density $N_t$, capture scales with the empty fraction:
\begin{equation}
\frac{\Delta p}{\tau_t}\left(1-\frac{p_t}{N_t}\right)=\frac{p_t}{\tau_g}.
\end{equation}
Solving for $p_t$,
\begin{equation}
p_t=\frac{N_t\,\Delta p}{\Delta p+p^*},\qquad p^*=N_t\frac{\tau_t}{\tau_g}.
\end{equation}
Net trapping vanishes in steady state, so $\Delta p=G\tau_r$ still holds. With $x=\Delta p/p^*$,
\begin{equation}
\tau_{\rm app}=\tau_r\left(1+\frac{b\,\tau_g/\tau_t}{1+x}\right).
\end{equation}

\begin{center}
\begin{tabular}{ccc}
$x$ & $p_t/N_t$ & $\tau_{\rm app}$ (ms)\\ \hline
0.01 & 0.00990 & 3.81\\
1 & 0.500 & 1.98\\
100 & 0.990 & 0.137
\end{tabular}
\end{center}

For $x\to0$ the two-box result is recovered; in the first row the relative shortfall is 0.0096. For $x\to\infty$ the traps are full and $\tau_{\rm app}\to\tau_r$. The apparent lifetime thus varies with injection although $\tau_r$ is constant.

\textbf{Other doping type.} For electron traps in $p$-type material, exchange the carrier roles: $\Delta p=\Delta n+n_t$, with $n_t$ the trapped electron density. The weight becomes $\mu_p/(\mu_n+\mu_p)$. With the same assumed times and mobilities, the low-injection enhancement is 13.5.